# Hartree-Fock moment criterion for the symmetric Anderson impurity in gapped hosts

## Local moments in flat, pseudogapped and gapped hosts

Take a defect level with on-site repulsion $U=0.02$ hartree and hybridization width $\Delta=0.01$ hartree. The metallic rule $U>\pi\Delta$ predicts no moment. If the host states within 0.02 hartree of the Fermi level are removed, leaving a gap of 0.04 hartree, the same mean-field theory gives a moment of about 0.8. The rule fails because it assumes that the level is broadened at the Fermi energy. A criterion is needed that contains the energy dependence of the host.

### Model and mean field

The Hamiltonian is

$$H=\sum_\sigma\Big[\varepsilon_d n_\sigma+\sum_k\varepsilon_k c^\dagger_{k\sigma}c_{k\sigma}+\sum_k(V_k d^\dagger_\sigma c_{k\sigma}+\text{h.c.})\Big]+Un_\uparrow n_\downarrow, \tag{1}$$

with $n_\sigma=d_\sigma^\dagger d_\sigma$ and $U>0$. The host enters through

$$\Delta(\varepsilon)=\pi\sum_k|V_k|^2\delta(\varepsilon-\varepsilon_k). \tag{2}$$

Three conditions define the symmetric case: the chemical potential is zero, $\Delta(\varepsilon)=\Delta(-\varepsilon)$, and $\varepsilon_d=-U/2$. Temperature is zero until stated otherwise.

Collinear Hartree-Fock replaces $n_\uparrow n_\downarrow$ by $\langle n_\downarrow\rangle n_\uparrow+\langle n_\uparrow\rangle n_\downarrow-\langle n_\uparrow\rangle\langle n_\downarrow\rangle$. From here on $n_\sigma$ denotes the average. Each spin sees a level at

$$E_\sigma=-\tfrac U2+Un_{-\sigma}=U\left(n_{-\sigma}-\tfrac12\right). \tag{3}$$

For one spin with level energy $E$, the equations of motion are $(z-E)G-\sum_kV_kG_k=1$ and $(z-\varepsilon_k)G_k=V_k^*G$. Eliminating $G_k$ gives

$$G(z)=\Big[z-E-\sum_k\frac{|V_k|^2}{z-\varepsilon_k}\Big]^{-1}. \tag{4}$$

Put $z=i\omega$ with $\omega>0$ and use $1/(i\omega-\varepsilon)=(-i\omega-\varepsilon)/(\omega^2+\varepsilon^2)$. The term odd in $\varepsilon$ integrates to zero because $\Delta$ is even. The host sum is therefore $-i\Gamma(\omega)$, and

$$G(i\omega)=\frac{1}{iy-E},\quad y=\omega+\Gamma(\omega),\quad \Gamma(\omega)=\frac2\pi\int_0^\infty\!\Delta(\varepsilon)\frac{\omega}{\omega^2+\varepsilon^2}\,d\varepsilon. \tag{5}$$

### Occupation and self-consistency

With symmetric limits, $\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\frac1{i\omega-\varepsilon}=-\tfrac12\,\mathrm{sgn}\,\varepsilon$. This is the occupation of a state at $\varepsilon$ minus one half. Weighting it with the impurity spectral function gives $n-\frac12=\int\frac{d\omega}{2\pi}G(i\omega)$. The imaginary part of $G$ is odd in $\omega$ and cancels; the real part is $-E/(E^2+y^2)$. Hence

$$n(E)=\tfrac12-\tfrac12F(E),\qquad F(h)=\frac2\pi\int_0^\infty\frac{h\,d\omega}{h^2+y^2}. \tag{6}$$

$F$ is odd, and positive for $h>0$. It also never decreases. To see this, let $\Omega_0(E)$ be the lowest energy of one spin species at chemical potential zero. It is a minimum over states of expectation values linear in $E$, so it is concave, and its slope $n(E)$ cannot rise with $E$.

This settles the charge. Write $x_\sigma=n_\sigma-\frac12$. Equations (3) and (6) give $x_\uparrow=-\frac12F(Ux_\downarrow)$ and $x_\downarrow=-\frac12F(Ux_\uparrow)$, so nonzero $x_\sigma$ have opposite signs. If $|x_\uparrow|>|x_\downarrow|$, monotonicity gives $|x_\downarrow|=\frac12F(U|x_\uparrow|)\ge\frac12F(U|x_\downarrow|)=|x_\uparrow|$, a contradiction. Exchanging the spins excludes the other inequality. Every solution thus has $n_\uparrow+n_\downarrow=1$. With $m=n_\uparrow-n_\downarrow\ge0$ the levels are $E_{\uparrow,\downarrow}=\mp h$, and

$$m=F(h),\qquad h=\frac{Um}{2}. \tag{7}$$

### The criterion

A nonzero solution satisfies $2h/U=F(h)$, or

$$\frac2U=R(h),\qquad R(h)=\frac{F(h)}h=\frac2\pi\int_0^\infty\frac{d\omega}{h^2+y^2}. \tag{8}$$

The integrand falls as $h$ grows, so $R$ is strictly decreasing. Since $y\ge\omega$, $R(h)\le1/h$, which vanishes at large $h$. There is one positive root if $2/U<R(0^+)$ and none otherwise. The moment therefore exists if and only if

$$U>U_c,\qquad U_c=\frac{\pi}{\displaystyle\int_0^\infty\frac{d\omega}{[\omega+\Gamma(\omega)]^2}}, \tag{9}$$

with $U_c=0$ when the integral diverges.

For a flat, infinitely wide host, $\int_0^\infty d\varepsilon\,\omega/(\omega^2+\varepsilon^2)=\pi/2$ gives $\Gamma=\Delta$. The integral in (9) is $1/\Delta$, so

$$U>\pi\Delta. \tag{10}$$

Here $\Delta$ is the half width at half maximum of the impurity resonance; in terms of the full width $w=2\Delta$ the condition is $U>\pi w/2$. The nonmagnetic spectral density at the Fermi level is $1/(\pi\Delta)$ per spin, so (10) says that $U$ times this density exceeds one.

The flat host also gives the moment in closed form. With $y=\omega+\Delta$,

$$F(h)=\frac2\pi\left[\arctan\frac yh\right]_{\Delta}^{\infty}=\frac2\pi\arctan\frac h\Delta,\qquad \tan\frac{\pi m}2=\frac{Um}{2\Delta}. \tag{11}$$

Integrating the Lorentzian spectral function up to zero gives the same result, $n(E)=\frac12-\frac1\pi\arctan(E/\Delta)$. For small $m$, use $\tan x\simeq x+x^3/3$ and divide by $\pi m/2$: $1+\pi^2m^2/12\simeq U/U_c$. The moment starts as $m\simeq(2\sqrt3/\pi)\sqrt{U/U_c-1}$. For $U\gg\Delta$, $h\simeq U/2$ and $1-m=\frac2\pi\arctan(\Delta/h)\simeq4\Delta/(\pi U)$, so the level approaches full polarization.

### The magnetic solution has the lower energy

The Hartree-Fock energy is $\Omega_0(E_\uparrow)+\Omega_0(E_\downarrow)-Un_\uparrow n_\downarrow$; the last term removes the double counting. At a solution $n_\uparrow n_\downarrow=(1-m^2)/4$ and $Um^2/4=h^2/U$. The energy there equals

$$W(h)=\Omega_0(-h)+\Omega_0(h)-\frac U4+\frac{h^2}U. \tag{12}$$

Between solutions $W$ is only an interpolating function. Using $d\Omega_0/dE=n$ and (6),

$$W'(h)=-n(-h)+n(h)+\frac{2h}U=h\left[\frac2U-R(h)\right]. \tag{13}$$

This is negative between zero and the root of (8), so the magnetic solution lies lower. Integrating $F$ with $\int_0^h\frac{2h'dh'}{h'^2+y^2}=\ln(1+h^2/y^2)$ gives the gain

$$W(0)-W(h)=\frac1\pi\int_0^\infty\ln\left(1+\frac{h^2}{y^2}\right)d\omega-\frac{h^2}U. \tag{14}$$

### Why depleting the Fermi level lowers the threshold

Let $N(x)=2\int_0^x\Delta(\varepsilon)d\varepsilon$ be the hybridization collected within $x$ of the Fermi level. In (5), $\Delta\,d\varepsilon=\frac12dN$. Integrate by parts; the boundary terms vanish if $N$ grows more slowly than $x^2$. The derivative of $\omega/(\omega^2+x^2)$ is $-2\omega x/(\omega^2+x^2)^2$, so

$$\Gamma(\omega)=\frac2\pi\int_0^\infty N(x)\frac{\omega x}{(\omega^2+x^2)^2}\,dx. \tag{15}$$

The kernel is positive. If one symmetric host has a smaller or equal $N(x)$ at every $x$, its $\Gamma$ is nowhere larger, the integral in (9) is no smaller, and its $U_c$ is no higher. If $N$ is smaller over some interval and the original threshold is positive, $U_c$ is strictly lower. At fixed $U$, $R(h)$ also rises. If a moment was already present, the crossing of $R(h)$ with $2/U$ moves to larger $h$, and the moment grows.

The theorem covers removal of states and their displacement away from the Fermi level at fixed coupling. Piling up at a gap edge does not undo the effect, because displaced weight still arrives in $N(x)$ later. A finite flat band also has a lower threshold than an infinite band of the same $\Delta$. If two curves $N(x)$ cross, the theorem gives no ordering.

### Pseudogap: finite threshold or none

Let

$$\Delta(\varepsilon)=\Delta_0|\varepsilon/W|^r\ (|\varepsilon|<W),\qquad \Delta(\varepsilon)=\Delta_0\ (|\varepsilon|>W),\qquad r>0. \tag{16}$$

This host has less hybridization than the flat one inside $W$, hence a lower threshold. For $r<1$, first extend the power law to all energies and set $\varepsilon=\omega t$. The standard integral $\int_0^\infty s^{p-1}ds/(1+s)=\pi/\sin\pi p$, valid for $0<p<1$, gives with $s=t^2$

$$\int_0^\infty\frac{t^r\,dt}{1+t^2}=\frac{\pi}{2\cos(\pi r/2)},\qquad \Gamma\simeq a\omega^r,\quad a=\frac{\Delta_0W^{-r}}{\cos(\pi r/2)}. \tag{17}$$

The extension adds hybridization beyond $W$. It overestimates $\Gamma$ by at most $\frac{2\Delta_0\omega}\pi\int_W^\infty[(\varepsilon/W)^r-1]\frac{d\varepsilon}{\varepsilon^2}=\frac{2\Delta_0}{\pi W}\frac r{1-r}\,\omega$. For fixed $r<1$ and $\Delta_0\ll W$ this is small compared with the $\omega$ already present in $y$.

At small $\omega$ the integrand of (9) behaves as $\omega^{-2r}/a^2$, which is integrable for $r<1/2$. In that range put $t=\omega^{1-r}/a$ and $s=r/(1-r)$. Then $y=a\omega^r(1+t)$, $d\omega=\omega\,dt/[(1-r)t]$ and $\omega^{1-2r}=(at)^{1-s}$, so

$$\int_0^\infty\frac{d\omega}{y^2}=\frac{a^{-1-s}}{1-r}\int_0^\infty\frac{t^{-s}dt}{(1+t)^2}=\frac{a^{-1-s}}{1-r}\,\frac{\pi s}{\sin\pi s}. \tag{18}$$

The last integral follows by parts, with $t/(1+t)$ as the antiderivative of $(1+t)^{-2}$: the boundary terms vanish and $s\int_0^\infty t^{-s}dt/(1+t)$ remains. Since $1+s=1/(1-r)$,

$$U_c\simeq a^{1/(1-r)}\,\frac{(1-r)^2}{r}\sin\frac{\pi r}{1-r}\qquad(0<r<\tfrac12,\ \Delta_0\ll W). \tag{19}$$

As $r\to0$ this returns $\pi\Delta_0$; as $r\to1/2$ it vanishes.

For $r=1/2$ the integral diverges logarithmically. The low-energy part of (8) is $\frac2\pi\int d\omega/(h^2+a^2\omega)$, so $R(h)\simeq\frac4{\pi a^2}\ln(1/h)$ plus a constant. Any positive $U$ gives a root, with $h$ proportional to $e^{-\pi a^2/(2U)}$ at small $U$. For $1/2<r<1$, scaling $\omega=(h/a)^{1/r}x$ gives

$$R(h)\simeq\frac{(h/a)^{1/r}}{h^2\,r\sin(\pi/2r)},\qquad m=\frac{2h}U\propto U^{(1-r)/(2r-1)}\quad(U\to0). \tag{20}$$

For $r\ge1$, $\Delta(\varepsilon)$ is nowhere larger than for an exponent between $1/2$ and 1, so the comparison theorem again gives $U_c=0$.

### Hard gap

Consider two ways to open a gap $|\varepsilon|<g$ in a flat host. If the states inside are removed,

$$\Gamma=\frac{2\Delta_0}\pi\int_g^\infty\frac{\omega\,d\varepsilon}{\omega^2+\varepsilon^2}=\frac{2\Delta_0}\pi\arctan\frac\omega g. \tag{21}$$

If each level is pushed from $\varepsilon$ to $\mathrm{sgn}(\varepsilon)\sqrt{\varepsilon^2+g^2}$ at fixed coupling,

$$\Gamma=\frac{2\Delta_0}\pi\int_0^\infty\frac{\omega\,d\varepsilon}{\omega^2+g^2+\varepsilon^2}=\frac{\Delta_0\,\omega}{\sqrt{\omega^2+g^2}}. \tag{22}$$

Both are linear at small $\omega$, so $y\to\omega/Z$ with

$$Z_{\rm removed}=\frac1{1+2\Delta_0/(\pi g)},\qquad Z_{\rm pushed}=\frac1{1+\Delta_0/g}. \tag{23}$$

Near zero energy $G(z)\simeq Z/(z-ZE)$. This is a bound state with impurity weight $Z$, lying at the Fermi level when $E=0$. The integral in (9) diverges as $\int d\omega/\omega^2$, and the threshold is zero. The moment does not grow from zero: for $h\to0^+$,

$$F(h)\to\frac2\pi\int_0^\infty\frac{h\,d\omega}{h^2+\omega^2/Z^2}=Z. \tag{24}$$

An arbitrarily weak repulsion puts one electron in the bound orbital, with a definite spin. Because $F$ never decreases, $m\ge Z$ at any $U>0$. The leading energy gain follows from $\int_0^hF\,dh'\simeq Zh$ and $h\simeq UZ/2$: it is $Zh-h^2/U=UZ^2/4$.

First-order perturbation theory gives the same picture without the mean-field decoupling. Up to a constant, the interaction with its level shift is $U(n_\uparrow-\frac12)(n_\downarrow-\frac12)$, with $n_\sigma$ operators. Filling or emptying the bound orbital makes $\langle n_\sigma\rangle-\frac12=\pm Z/2$. Single occupation has energy $-UZ^2/4$; empty and double occupation have $+UZ^2/4$. The reference $W(0)$ in a gap has the bound orbital half filled in each spin, which is the average of these four states. The gains quoted for gapped hosts are measured from that average; relative to the empty or doubly occupied state the leading gain is $UZ^2/2$.

The zero threshold depends on the bound state lying at the chemical potential. If a different charge state leaves the orbital full or empty, the singular response is absent and the argument does not apply. At fixed chemical potential, a small shift $\delta$ of $\varepsilon_d$ moves the bound state by $Z\delta$, and single occupation then needs $UZ^2/2>Z|\delta|$, or $U>2|\delta|/Z$. If instead the electron number is fixed so that the orbital holds one electron, the chemical potential follows the bound state and a moment close to $Z$ survives at weak $U$.

A finite supercell has discrete host levels, which matters even for a metal. If a symmetric set has no level at zero, $\Gamma=\sum_k|V_k|^2\omega/(\omega^2+\varepsilon_k^2)$ is linear at small $\omega$, and the $T=0$ threshold is zero as for a gap. If a coupled level sits at zero, $\Gamma\propto1/\omega$ and the threshold is finite. In the first case the $T=0$ threshold stays zero at any level spacing. What shrinks is the jump $Z=1/(1+\sum_k|V_k|^2/\varepsilon_k^2)$, which equals $1/(1+\pi\Delta/d)$ for levels $(k+\frac12)d$ with $|V_k|^2=\Delta d/\pi$. A metallic threshold must therefore be read from the size of the moment, or at a finite temperature, and converged with respect to the level spacing at the Fermi energy.

### Temperature

At temperature $T$, in energy units, a state at $\varepsilon$ has occupation $\frac12-\frac12\tanh(\varepsilon/2T)$. The frequency integral $\frac1\pi\int_0^\infty d\omega$ becomes $2T\sum_{n\ge0}$ at $\omega_n=(2n+1)\pi T$. The monotonicity arguments carry over, with the free energy replacing $\Omega_0$, and

$$\frac1{U_c(T)}=2T\sum_{n=0}^\infty\frac1{[\omega_n+\Gamma(\omega_n)]^2}. \tag{25}$$

The comparison theorem holds term by term. For a gap and $T\ll Zg$, frequencies well below $g$ dominate the sum. Then $y\simeq\omega_n/Z$ and $\sum_{n\ge0}(2n+1)^{-2}=\pi^2/8$ give

$$U_c(T)\simeq\frac{4T}{Z^2}. \tag{26}$$

For the flat host, (25) is a midpoint sum with spacing $2\pi T$ for $\int_0^\infty d\omega/(\omega+\Delta)^2$. Its leading correction is $(2\pi T)^2/24$ times the slope $-2/\Delta^3$ at $\omega=0$. Thus $1/U_c(T)\simeq\frac1{\pi\Delta}[1-\pi^2T^2/(3\Delta^2)]$ once the factor $1/\pi$ of the frequency measure is restored. Temperature raises this threshold quadratically.

### Worked example

Take $\Delta_0=0.01$, $W=0.05$ and $g=0.02$ hartree as round model parameters. The flat threshold is $\pi\times0.01=0.0314$ hartree, or 0.855 eV. At $U=0.04$ hartree, $m=1/2$ solves (11): $h=0.04\times0.5/2=0.01=\Delta_0$ and $\frac2\pi\arctan1=\frac12$. Equation (14) then gives a gain of $\Delta_0(\frac14-\frac{\ln2}\pi)=2.94\times10^{-4}$ hartree.

For the pseudogap with $r=0.2$, (17) gives $a=0.0191$ in units of hartree$^{0.8}$. Equation (19) becomes $0.00712\times3.2\times0.707=0.0161$ hartree. The full hybridization (16) gives 0.0158 hartree, or 0.429 eV, half the flat value. The closed form is slightly high, as it must be, because (17) overestimates $\Gamma$. At $r=0.4$ the threshold has fallen to 0.0037 hartree.

For the gaps, (23) gives $Z=1/(1+0.318)=0.759$ with states removed and $1/(1+0.5)=0.667$ with levels pushed. Self-consistent diagonalization at $U=10^{-5}$ hartree reproduces these moments.

Now set $U=0.02$ hartree in all hosts:

| Host | $m$ | Gain (hartree) |
|---|---:|---:|
| flat | 0 | 0 |
| pseudogap, $r=0.2$ | 0.358 | $6.7\times10^{-5}$ |
| gap, levels pushed | 0.741 | $2.5\times10^{-3}$ |
| gap, states removed | 0.812 | $3.1\times10^{-3}$ |

The order of the two gaps follows from (15). Outside the gap, $N=2\Delta_0(x-g)$ for removal and $2\Delta_0\sqrt{x^2-g^2}$ for pushing; the first is smaller. The estimate $UZ^2/4$ gives $2.9\times10^{-3}$ and $2.2\times10^{-3}$ hartree for removal and pushing, so the leading term for weak repulsion already accounts for about nine tenths of each gain.

At $T=0.001$ hartree (316 K) the pseudogap threshold rises to 0.0215 hartree, and its mean-field moment at $U=0.02$ hartree is lost. The gapped hosts keep theirs, with thresholds of 0.0068 and 0.0085 hartree for removal and pushing. Equation (26) predicts 0.0070 and 0.0090 hartree.

The numerical output below includes independent diagonalizations of the impurity with a discretized host. The comparison theorem was also tested on 200 random symmetric hosts at $T=0.001$ hartree: pushing their levels outward lowered $U_c$ in every trial, with a largest ratio of new to old threshold of 0.970.

These thresholds belong to a static mean field. It leaves out the quantum spin flips that screen a single impurity spin in a metal, so (10) is the threshold of the mean-field solution there. It does not establish a sharp transition or a permanently ordered spin. The finite-temperature thresholds are also features of the mean field, in gapped hosts as well. For weak $U$ and $T\ll Zg$ the four states of the bound orbital give $\langle S_z^2\rangle=\frac14\left[1+e^{-UZ^2/2T}\right]^{-1}$, which rises smoothly from $\frac18$ to $\frac14$ and is 0.22 at $U=4T/Z^2$; equation (26) marks a crossover scale for a single impurity.

## Values computed for the example and the checks

```
Delta0 = 0.01 Ha, W = 0.05 Ha, half gap g = 0.02 Ha
flat host: Uc = 0.031416 Ha = 0.8549 eV
flat host, Uc by diagonalization = 0.031416 Ha
pseudogap r=0.2: Uc = 0.015751 Ha = 0.4286 eV
pseudogap r=0.2, Uc by diagonalization = 0.015752 Ha
ratio Uc(pseudogap r=0.2)/Uc(flat) = 0.5014
pseudogap thresholds: r, Uc (Ha), pure power-law formula (Ha)
  0.1  0.023219  0.023488
  0.2  0.015751  0.016111
  0.3  0.009138  0.009421
  0.4  0.003688  0.003795
bound-state weight Z: removed 0.7585, pushed 0.6667
self-consistent m at U = 1e-5 Ha: removed 0.7586, pushed 0.6667
self-consistent results: host, U (Ha), n_up+n_down, |m|,
  |m| from formula, energy gain (Ha), gain from formula (Ha)
  flat: 0.04  1.00000  0.5000  0.5000  2.937e-04  2.936e-04
  flat: 0.02  1.00000  0.0000  0.0000  0.000e+00  0.000e+00
  pseudogap r=0.2: 0.02  1.00000  0.3577  0.3576  6.737e-05  6.737e-05
  gap, states removed: 0.02  1.00000  0.8116  0.8116  3.095e-03  3.095e-03
  gap, levels pushed: 0.02  1.00000  0.7410  0.7410  2.489e-03  2.489e-03
thresholds at T = 0.0010 Ha = 315.8 K:
  flat: Uc = 0.032365 Ha = 0.8807 eV
  pseudogap r=0.2: Uc = 0.021483 Ha = 0.5846 eV
  gap, states removed: Uc = 0.006758 Ha = 0.1839 eV
  gap, levels pushed: Uc = 0.008526 Ha = 0.2320 eV
  4T/Z^2: removed 0.006952 Ha, pushed 0.009000 Ha
thresholds at T = 0.0001 Ha = 31.6 K:
  flat: Uc = 0.031426 Ha = 0.8552 eV
  pseudogap r=0.2: Uc = 0.016791 Ha = 0.4569 eV
  gap, states removed: Uc = 0.000693 Ha = 0.0189 eV
  gap, levels pushed: Uc = 0.000895 Ha = 0.0244 eV
  4T/Z^2: removed 0.000695 Ha, pushed 0.000900 Ha
random hosts pushed outward: 200 trials, largest Uc(after)/Uc(before) = 0.9704
```
